# Why does the eigenvalue at half occupation give an energy difference, and what is its error?

**Question**

I want the electron affinity of the oxygen atom from a Kohn–Sham calculation. By definition it is a difference of two total energies, that of O minus that of O⁻. Slater's transition-state rule says that I can instead add half an electron, converge the calculation, and take minus the eigenvalue of the orbital that received it. There is also a two-point version, $[\varepsilon(0)+3\varepsilon(2/3)]/4$.

Why should one eigenvalue equal a difference of total energies? What is the error of each rule, and up to what degree of a polynomial $E(f)$ does that error vanish? From which end is the $2/3$ measured? I would like a derivation, and an example for oxygen that I can follow without an atomic-structure code.

**Answer**

The eigenvalue is the derivative of the total energy with respect to the occupation, so the energy difference is the integral of the eigenvalue over the occupation. Both of your rules are quadrature formulas for that integral. The half-occupation rule is exact through quadratic $E(f)$. The two-point rule is exact through cubic $E(f)$, whichever end you measure from. Here are the proofs, the error terms and a model of oxygen.

## 1. Premises

I use Hartree atomic units. Orthonormal orbitals $\varphi_i$ with spins $\sigma_i$ carry occupations $0\le\nu_i\le1$. The spin densities are $\rho_\sigma=\sum_{i:\,\sigma_i=\sigma}\nu_i|\varphi_i|^2$, and $\rho=\rho_\uparrow+\rho_\downarrow$.

**Premise 1: the functional.** The energy for given orbitals and occupations is

$$
\mathcal E=\sum_i\nu_i\langle\varphi_i|-\tfrac12\nabla^2|\varphi_i\rangle+\int v\rho\,d^3r+\frac12\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'+E_{xc}[\rho_\uparrow,\rho_\downarrow]. \tag{1}
$$

The external potential $v$ is fixed, and $E_{xc}$ is a differentiable functional of the spin densities. The Kohn–Sham Hamiltonian and the orbital energies are

$$
h_\sigma=-\tfrac12\nabla^2+v+\int\frac{\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'+\frac{\delta E_{xc}}{\delta\rho_\sigma},\qquad
\varepsilon_i=\langle\varphi_i|h_{\sigma_i}|\varphi_i\rangle. \tag{2}
$$

**Premise 2: the path.** One electron is added along

$$
\nu_i(f)=\nu_i(0)+w_if,\qquad \sum_iw_i=1,\qquad 0\le f\le1,
$$

with constant weights $w_i$. Define $\varepsilon(f)=\sum_iw_i\varepsilon_i(f)$. If the electron goes into one orbital, or is shared among orbitals of equal energy, $\varepsilon(f)$ is that orbital energy.

**Premise 3: stationarity.** At each $f$ the orbitals are normalized and depend differentiably on $f$. They satisfy one of two conditions:

- (a) They solve the self-consistent equations $h_{\sigma_i}\varphi_i=\varepsilon_i\varphi_i$.
- (b) They belong to an orthonormal trial family with parameters $\lambda_a$, chosen so that $\partial\mathcal E/\partial\lambda_a=0$.

The resulting value of $\mathcal E$ is called $E(f)$.

**Premise 4: smoothness.** The derivatives of $\varepsilon(f)$ that appear in a given error formula exist and are continuous on the closed interval $[0,1]$.

For the signs, put $\Delta E=E(1)-E(0)$, so that the electron affinity is $A=-\Delta E$. A rule $Q$ that estimates $\Delta E$ has the error

$$
\delta=\Delta E-Q.
$$

Since $\delta=(-Q)-A$, this is also the estimated affinity minus the affinity from total energies. Both belong to the same functional (1). I call a rule *exact through degree $d$* if $\delta=0$ for every polynomial $E(f)$ of degree $d$ or less. Primes denote derivatives with respect to $f$.

## 2. The eigenvalue is the slope of the energy

The energy depends on $f$ through the occupations and through the orbitals.

First change $\nu_i$ at fixed orbitals. The kinetic term changes at the rate $\langle\varphi_i|-\tfrac12\nabla^2|\varphi_i\rangle$, and the density $\rho_{\sigma_i}$ changes at the rate $|\varphi_i|^2$. By the chain rule, the other three terms of (1) contribute the integral of $|\varphi_i|^2$ times the three potentials in (2). The factor $\tfrac12$ in the Hartree term is cancelled because $\rho$ occurs there twice. Hence

$$
\frac{\partial\mathcal E}{\partial\nu_i}=\langle\varphi_i|h_{\sigma_i}|\varphi_i\rangle=\varepsilon_i .
$$

Next change $\varphi_i^*$ at fixed occupations. The density changes by $\nu_i\varphi_i\,\delta\varphi_i^*$, and the same chain rule gives $\delta\mathcal E/\delta\varphi_i^*=\nu_ih_{\sigma_i}\varphi_i$. Adding the two kinds of change along the path,

$$
E'(f)=\sum_iw_i\varepsilon_i+\sum_i\nu_i\Big[\langle\varphi_i'|h_{\sigma_i}|\varphi_i\rangle+\langle\varphi_i|h_{\sigma_i}|\varphi_i'\rangle\Big].
$$

The second sum vanishes under either form of Premise 3. In case (a), each bracket equals $\varepsilon_i\,d\langle\varphi_i|\varphi_i\rangle/df$, which is zero because the norm is fixed. In case (b), the orbitals depend on $f$ through the parameters, so the sum equals $\sum_a(\partial\mathcal E/\partial\lambda_a)\lambda_a'=0$. What remains is Janak's theorem, together with its integral:

$$
E'(f)=\varepsilon(f),\qquad \Delta E=\int_0^1\varepsilon(f)\,df. \tag{3}
$$

Orbital relaxation is contained in (3), since $\varepsilon(f)$ is evaluated with the orbitals that belong to each $f$. Equation (3) also fixes the counting of degrees: if $E$ is a polynomial of degree $d$, then $\varepsilon$ has degree $d-1$.

## 3. The half-occupation rule

Put $x=f-\tfrac12$ and expand $\varepsilon$ about the midpoint. The moments of $x$ are

$$
\int_{-1/2}^{1/2}x^k\,dx=\begin{cases}0,&k\text{ odd},\\[2pt] \dfrac{1}{2^k(k+1)},&k\text{ even}.\end{cases}
$$

The Taylor term $\varepsilon^{(k)}(\tfrac12)\,x^k/k!$ therefore contributes nothing for odd $k$, and $\varepsilon^{(k)}(\tfrac12)/[2^k(k+1)!]$ for even $k$. Keeping terms through $k=5$, with Lagrange's remainder,

$$
\boxed{\Delta E=\varepsilon(\tfrac12)+\frac{\varepsilon''(\tfrac12)}{24}+\frac{\varepsilon^{(4)}(\tfrac12)}{1920}+r_6},\qquad |r_6|\le\frac{\max|\varepsilon^{(6)}|}{2^6\,7!}. \tag{4}
$$

The first term is Slater's transition-state rule, $Q_S=\varepsilon(\tfrac12)$. The slope $\varepsilon'=E''$ does not appear in (4), because its contributions from the two halves of the interval cancel. The first correction contains $\varepsilon''=E'''$. Thus $Q_S$ is exact through quadratic $E(f)$, however large the curvature of $E$, and it is not exact for a cubic.

This also identifies the sources of the error. If the orbitals were held fixed, the density would be linear in $f$. The kinetic and external terms of (1) would then be linear and the Hartree term quadratic, so none of them would contribute to $E'''$. The error of $Q_S$ therefore comes from the nonquadratic part of $E_{xc}$ and from the relaxation of the orbitals.

## 4. One remainder formula for several rules

Consider a rule $Q[\varepsilon]=\sum_jb_j\,\varepsilon(f_j)$ with nodes $f_j$ in $[0,1]$. Count each node once or twice, with multiplicity $m_j$, and define

$$
m=\sum_jm_j,\qquad \omega(f)=\prod_j(f-f_j)^{m_j}.
$$

**Lemma.** Suppose that $Q$ integrates every polynomial of degree below $m$ without error, and that $\omega$ does not change sign on $[0,1]$. Then, for some $\xi$ in $[0,1]$,

$$
\delta=\frac{\varepsilon^{(m)}(\xi)}{m!}\int_0^1\omega(f)\,df. \tag{5}
$$

**Proof.** Let $p$ be the polynomial of degree below $m$ that agrees with $\varepsilon$ at every node, and also with $\varepsilon'$ at every double node. These are $m$ linear conditions on $m$ coefficients. They have a unique solution, because a nonzero polynomial of degree below $m$ cannot have $m$ zeros. Since $Q[\varepsilon]=Q[p]=\int_0^1p\,df$,

$$
\delta=\int_0^1(\varepsilon-p)\,df.
$$

Fix a point $f$ that is not a node, and choose the number $\kappa$ so that

$$
g(t)=\varepsilon(t)-p(t)-\kappa\,\omega(t)
$$

vanishes at $t=f$. Then $g$ has at least $m+1$ zeros, counted with multiplicity. Applying Rolle's theorem $m$ times gives a point $\eta$ with $g^{(m)}(\eta)=0$. As $p^{(m)}=0$ and $\omega^{(m)}=m!$, it follows that $\kappa=\varepsilon^{(m)}(\eta)/m!$, and so

$$
\varepsilon(f)-p(f)=\frac{\varepsilon^{(m)}(\eta)}{m!}\,\omega(f).
$$

Because $\omega$ has one sign, integrating this relation places $m!\,\delta/\int_0^1\omega\,df$ between the minimum and the maximum of $\varepsilon^{(m)}$. A continuous function takes every value between these two, which proves (5).

For the end-point estimate $Q=\varepsilon(0)$, take $\omega=f$ and $m=1$. The error is $\varepsilon'(\xi)/2$, so the curvature of $E$ enters directly.

For the half-occupation rule, take $\omega=(f-\tfrac12)^2$ and $m=2$. The integral of $\omega$ is $1/12$, and

$$
\delta_S=\frac{\varepsilon''(\xi)}{24}. \tag{6}
$$

This gives the bound $|\delta_S|\le\max|\varepsilon''|/24$ with no higher terms left over.

## 5. The two-point rule

Keep one node at the end point and leave the other free:

$$
Q_0=a\,\varepsilon(0)+b\,\varepsilon(t).
$$

There are three unknowns. Requiring the correct integral for $\varepsilon=1$, $f$ and $f^2$ gives

$$
a+b=1,\qquad bt=\tfrac12,\qquad bt^2=\tfrac13 .
$$

Dividing the third equation by the second gives $t=2/3$. Then $b=3/4$ and $a=1/4$:

$$
\boxed{Q_0=\tfrac14\big[\varepsilon(0)+3\,\varepsilon(\tfrac23)\big]}. \tag{7}
$$

By construction this integrates a quadratic $\varepsilon$, so it is exact through cubic $E(f)$. For $\varepsilon=f^3$ it gives $\tfrac34\cdot\tfrac8{27}=\tfrac29$, whereas the integral is $\tfrac14$. The solution for $a$, $b$ and $t$ was unique, so no rule of this form is exact through quartic $E(f)$.

For the error, count the node $0$ once and the node $2/3$ twice. Then $m=3$, the polynomial $\omega=f(f-\tfrac23)^2$ is nonnegative on the interval, and

$$
\int_0^1f\,(f-\tfrac23)^2\,df=\frac14-\frac49+\frac29=\frac1{36}.
$$

With $3!=6$, the lemma gives

$$
\delta_0=+\frac{\varepsilon'''(\xi_0)}{216}. \tag{8}
$$

Now measure the argument from the other end. The substitution $f\to1-f$ leaves the integral in (3) unchanged and preserves the degree of a polynomial. The mirrored rule

$$
Q_1=\tfrac14\big[\varepsilon(1)+3\,\varepsilon(\tfrac13)\big] \tag{9}
$$

is therefore also exact through cubic $E(f)$. Its polynomial $\omega=(f-1)(f-\tfrac13)^2$ is nonpositive and has the integral $-1/36$, so

$$
\delta_1=-\frac{\varepsilon'''(\xi_1)}{216}. \tag{10}
$$

You may thus start from either end. The weight $1/4$ belongs to the end point you choose, and the weight $3/4$ to the point two thirds of the way from it to the other end.

The opposite signs in (8) and (10) have a further consequence. **If $\varepsilon'''$ keeps one sign on $[0,1]$, then $Q_0$ and $Q_1$ bracket $\Delta E$.**

## 6. Rules that are exact through quartic E(f)

For quartic $E$, the derivative $\varepsilon'''$ is constant, and the errors (8) and (10) cancel in the mean

$$
Q_M=\tfrac12(Q_0+Q_1)=\tfrac18\big[\varepsilon(0)+3\varepsilon(\tfrac13)+3\varepsilon(\tfrac23)+\varepsilon(1)\big]. \tag{11}
$$

Two nodes reach the same degree if both lie inside the interval. Put them at $x=\pm s$, each with weight $1/2$. The constant and all odd powers of $x$ are then integrated correctly by symmetry, and $x^2$ requires $s^2=1/12$. This is the two-point Gauss rule,

$$
Q_G=\tfrac12\Big[\varepsilon\big(\tfrac12-\tfrac1{2\sqrt3}\big)+\varepsilon\big(\tfrac12+\tfrac1{2\sqrt3}\big)\Big],\qquad \delta_G=\frac{\varepsilon^{(4)}(\xi)}{4320}. \tag{12}
$$

The error follows from (5) with $m=4$ and $\omega=(x^2-\tfrac1{12})^2$, whose integral is $\tfrac1{80}-\tfrac1{72}+\tfrac1{144}=\tfrac1{180}$.

To compare the rules, take $E=f^k$, for which $\Delta E=1$ and $\varepsilon=kf^{k-1}$. Direct substitution gives these errors $\delta$:

| Rule | $E=f$ | $E=f^2$ | $E=f^3$ | $E=f^4$ | $E=f^5$ |
|---|---|---|---|---|---|
| $\varepsilon(0)$ | 0 | 1 | 1 | 1 | 1 |
| $Q_S$ | 0 | 0 | 1/4 | 1/2 | 11/16 |
| $Q_0$ | 0 | 0 | 0 | 1/9 | 7/27 |
| $Q_1$ | 0 | 0 | 0 | −1/9 | −8/27 |
| $Q_M$ | 0 | 0 | 0 | 0 | −1/54 |
| $Q_G$ | 0 | 0 | 0 | 0 | 1/36 |

The error is linear in $E$, so the table gives it for any polynomial through the fifth degree.

## 7. Illustration: the electron affinity of a model O atom

### The model

Take the step from $2p^4$ to $2p^5$. Replace the nucleus and the $1s^22s^2$ electrons by the fixed potential $v=-Z_c/r$, with an **assumed** effective charge $Z_c$ = 4.5. All numbers below belong to this model.

The shell holds $n=4+f$ electrons. The three spin-up orbitals are full, and each spin-down orbital has the occupation $(1+f)/3$, so its weight is $w_i=1/3$. For $E_{xc}$ take local spin-density exchange of the shell, without correlation:

$$
E_x=-\frac34\Big(\frac6\pi\Big)^{1/3}\sum_\sigma\int\rho_\sigma^{4/3}\,d^3r .
$$

As the trial family of Premise 3(b), take

$$
\varphi_\mu=\frac{2}{\sqrt3}\,\zeta^{5/2}\,r\,e^{-\zeta r}\,Y_{1\mu},\qquad \mu=0,\pm1,
$$

with one exponent $\zeta$ for both spins. Since $\sum_\mu|Y_{1\mu}|^2=3/(4\pi)$, the densities are spherical:

$$
\rho_\uparrow=3q,\qquad\rho_\downarrow=(1+f)\,q,\qquad q(r)=\frac{\zeta^5r^2e^{-2\zeta r}}{3\pi},\qquad\int q\,d^3r=1 .
$$

### The energy

The radial integrals follow from $\int_0^\infty r^ke^{-\beta r}dr=\Gamma(k+1)/\beta^{k+1}$. First, $\langle1/r\rangle=\zeta/2$. Differentiating the orbital gives $-\tfrac12\nabla^2\varphi_\mu=(2\zeta/r-\zeta^2/2)\varphi_\mu$, so the kinetic energy per electron is $\zeta^2/2$.

The solution of Poisson's equation for $q$ that is finite at the origin and vanishes at infinity is

$$
u(r)=\frac1r\Big[1-e^{-2y}\big(1+\tfrac32y+y^2+\tfrac13y^3\big)\Big],\qquad y=\zeta r .
$$

It gives $\int qu\,d^3r=J\zeta$ with $J=\tfrac12-\tfrac{35}{256}=\tfrac{93}{256}$, so the Hartree energy is $Jn^2\zeta/2$. The exchange integral is

$$
\frac34\Big(\frac6\pi\Big)^{1/3}\int q^{4/3}\,d^3r=c\,\zeta,\qquad c=\Big(\frac2{\pi^2}\Big)^{1/3}\Big(\frac38\Big)^{17/3}\Gamma\big(\tfrac{17}3\big),
$$

with $c$ = 0.15551. Collecting the terms of (1),

$$
\mathcal E=\tfrac12n\zeta^2-B(f)\,\zeta,\qquad B(f)=\tfrac12Z_cn-\tfrac12Jn^2+c\big[3^{4/3}+(1+f)^{4/3}\big].
$$

Because $Z_c>5J$, the function $B$ is positive along the whole path. The minimum over $\zeta$ is therefore at

$$
\zeta(f)=\frac Bn,\qquad E(f)=-\frac{B^2}{2n}. \tag{13}
$$

Both $n$ and $1+f$ stay positive, so these functions have derivatives of every order on $[0,1]$, and Premise 4 holds.

The spin-down exchange potential is $-(6\rho_\downarrow/\pi)^{1/3}$. The orbital energy (2) is then

$$
\varepsilon(f)=\tfrac12\zeta^2-\tfrac12Z_c\zeta+Jn\zeta-\tfrac43c\,(1+f)^{1/3}\zeta=\tfrac12\zeta^2-B'\zeta . \tag{14}
$$

Differentiating (13) gives $E'=B^2/(2n^2)-BB'/n$. This equals (14), as Janak's theorem requires.

### The derivatives that control the errors

Differentiating $n\zeta=B$ once and twice gives $n\zeta'=B'-\zeta$ and $n\zeta''=B''-2\zeta'$. With these, successive derivatives of (14) are

$$
\begin{aligned}
\varepsilon'&=-n\zeta'^2-B''\zeta,\\
\varepsilon''&=3\zeta'^2-3B''\zeta'-B'''\zeta,\\
\varepsilon'''&=-3n\zeta''^2-4B'''\zeta'-B^{(4)}\zeta .
\end{aligned} \tag{15}
$$

The third and fourth derivatives of $B$ come from exchange:

$$
B'''=-\tfrac8{27}c\,(1+f)^{-5/3}<0,\qquad B^{(4)}=\tfrac{40}{81}c\,(1+f)^{-8/3}>0 .
$$

The orbitals expand as charge is added, because $n\ge4$ and $1+f\le2$ give

$$
\zeta'=-\frac J2+\frac{4c\,(1+f)^{1/3}}{3n}-\frac{c\,[3^{4/3}+(1+f)^{4/3}]}{n^2}<-\frac J2+\frac{2^{1/3}c}{3}<0 .
$$

In the last line of (15), the first term is thus nonpositive and the other two are negative. So $\varepsilon'''<0$ on the whole interval, and (8) and (10) predict

$$
-Q_0<A<-Q_1 . \tag{16}
$$

### Numbers

Equations (13) and (14) give the following values, with energies converted to eV.

| $f$ | $\zeta$ (1/bohr) | $\varepsilon(f)$ (eV) |
|---|---|---|
| 0 | 1.7305 | -6.5434 |
| 1/3 | 1.6708 | -3.1179 |
| 1/2 | 1.6415 | -1.4224 |
| 2/3 | 1.6124 | 0.2486 |
| 1 | 1.5547 | 3.4919 |

The last two orbital energies are positive. They are expectation values in a trial family that is normalizable by construction, so Premise 3(b) holds for them as well.

The total energies of the shell are $E(0)$ = -162.9805 eV and $E(1)$ = -164.4384 eV. The model's affinity is therefore $A$ = 1.4579 eV. Its dependence on the assumed charge follows from (13): $\partial A/\partial Z_c=[B(1)-B(0)]/2$, which is 11.6 eV per unit of $Z_c$. The rules are compared with $A$ at the same fixed $Z_c$:

| Rule | Estimated affinity $-Q$ (eV) | Error $\delta$ (meV) |
|---|---|---|
| $\varepsilon(0)$ | 6.5434 | 5085.5 |
| $Q_S$ | 1.4224 | -35.5 |
| $Q_0$ | 1.4494 | -8.5 |
| $Q_1$ | 1.4655 | 7.6 |
| $Q_M$ | 1.4574 | -0.5 |
| $Q_G$ | 1.4586 | 0.7 |

The expansion (4) accounts for the error of the half-occupation rule. The term $\varepsilon''(\tfrac12)/24$ is -37.01 meV and the term $\varepsilon^{(4)}(\tfrac12)/1920$ is 1.45 meV. Their sum is -35.56 meV, against $\delta_S$ = -35.50 meV.

Equation (15) splits the leading term into the two sources found in section 3. Exchange at fixed orbitals contributes $-B'''\zeta/24$ = 43.6 meV, and relaxation contributes $(\zeta'^2-B''\zeta')/8$ = -80.6 meV. The two have opposite signs, and relaxation is the larger in magnitude.

In this model the orbital energy rises by 10.0 eV as the electron is added, yet minus its value at half occupation gives the affinity with an error of magnitude 35.5 meV. The two-point rules $Q_0$ and $Q_1$ each have a smaller error, and they enclose the affinity between 1.4494 eV and 1.4655 eV, as (16) requires.